# Series resistances and the nucleation bottleneck in silicon interstitial clustering: a numerical check

```python
"""Steady nucleation flux of interstitial clusters growing one atom at a time.

Result under test:  J = 1 / sum_n R_n,   R_n = 1 / (k_n C1 Chat_n)
  C1      free-interstitial concentration, held fixed (cm^-3)
  k_n     capture coefficient 4 pi D r_n of a size-n cluster (cm^3/s)
  Chat_n  constrained equilibrium concentration of size n at this C1 (cm^-3)
  F_n     free energy gained when size n-1 binds one more interstitial (eV)
  g_n     emission rate of size n, fixed by detailed balance (1/s)
Clusters that reach size N are removed. Size m is a bottleneck if R_m dominates.
Lengths are in cm and energies in eV throughout.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.special import gammaln

# Model parameters: round values for early annealing of implanted silicon
temp_c = 700.0
kT = const.k * (const.zero_Celsius + temp_c) / const.e
lattice_cm = const.physical_constants["lattice parameter of silicon"][0] * 100
sites = 8 / lattice_cm**3
D = 5e-8
c1 = 1e15
radius1 = 0.5e-7
dose = 1e14
depth = 100e-7
formation_free_energy = 2.9
F = np.array([1.0, 1.4, 1.5, 1.2, 1.8, 1.9, 2.0, 2.0, 2.0])  # sizes 2..10
N = len(F) + 1


def capture(bind):
    n = np.arange(1, len(bind) + 1)
    return 4 * np.pi * D * radius1 * n**(1 / 3)


def equilibrium(c, bind):
    factors = c / sites * np.exp(bind / kT)
    return c * np.concatenate(([1.0], np.cumprod(factors)))


def resistances(c, bind):
    return 1 / (capture(bind) * c * equilibrium(c, bind)[:-1])


def rate_system(c, bind, c_end=0.0):
    """Rate equations dx/dt = A x + b for sizes 2..N-1."""
    k = capture(bind)
    g = k * sites * np.exp(-bind / kT)
    m = len(bind) - 1
    A = np.zeros((m, m))
    b = np.zeros(m)
    for i in range(m):
        A[i, i] = -(g[i] + k[i + 1] * c)
        if i > 0:
            A[i, i - 1] = k[i] * c
        if i < m - 1:
            A[i, i + 1] = g[i + 1]
    b[0] += k[0] * c**2
    b[-1] += g[-1] * c_end
    return A, b, k, g


def solve_rates(c, bind, c_end=0.0):
    A, b, k, g = rate_system(c, bind, c_end)
    x = np.linalg.solve(A, -b)
    conc = np.concatenate(([c], x, [c_end]))
    links = k * c * conc[:-1] - g * conc[1:]
    return conc, links


def direct_flux(c, bind):
    return solve_rates(c, bind)[1][-1]


# Capture coefficient: series resistance of spherical shells around a sink
shells = quad(lambda s: 1 / (4 * np.pi * s**2), 1.0, np.inf)[0]
assert abs(1 / (shells * 4 * np.pi) - 1) < 1e-8

# Two moving walkers meet twice as fast as one walker and a fixed target
ring = 12
hop = -2 * np.eye(ring)
for i in range(ring):
    hop[i, (i + 1) % ring] += 1
    hop[i, (i - 1) % ring] += 1
both = np.kron(hop, np.eye(ring)) + np.kron(np.eye(ring), hop)
apart = [i * ring + j for i in range(ring) for j in range(ring) if i != j]
t_both = np.linalg.solve(-both[np.ix_(apart, apart)], np.ones(len(apart)))
t_one = np.linalg.solve(-hop[1:, 1:], np.ones(ring - 1))
assert abs(t_one.mean() / t_both.mean() - 2) < 1e-9

# Mass action: most probable dimer number on a dilute lattice
lattice_sites, atoms, boltz = 1e9, 300000, 1e4
n2 = np.arange(1, atoms // 2, dtype=float)
n1 = atoms - 2 * n2
weight = (-gammaln(n1 + 1) - gammaln(n2 + 1)
          - gammaln(lattice_sites - n1 - n2 + 1) + n2 * np.log(boltz))
best = np.argmax(weight)
assert abs(n2[best] * lattice_sites / n1[best]**2 / boltz - 1) < 2e-3

# Series formula against rate equations, with a nonzero end concentration
rng = np.random.default_rng(4)
threshold = kT * np.log(sites / c1)
for _ in range(12):
    trial = threshold + rng.uniform(-0.15, 0.15, 7)
    end_ratio = rng.uniform(0.1, 0.8)
    c_end = end_ratio * equilibrium(c1, trial)[-1]
    links = solve_rates(c1, trial, c_end)[1]
    formula = (1 - end_ratio) / resistances(c1, trial).sum()
    assert np.allclose(links, formula, rtol=1e-6, atol=0)

# Worked ladder: flux, concentration profile, independence of the end size
R = resistances(c1, F)
J = 1 / R.sum()
share = R * J
conc, links = solve_rates(c1, F)
assert np.allclose(links, J, rtol=1e-6, atol=0)
chat = equilibrium(c1, F)
y_formula = np.cumsum(R[::-1])[::-1] * J
assert np.allclose(conc[:-1] / chat[:-1], y_formula, rtol=1e-6, atol=0)
J_long = direct_flux(c1, np.concatenate((F, np.full(10, 2.0))))
assert abs(J_long / J - 1) < 1e-3
m = int(np.argmax(R)) + 1
assert m == 5 and share[m - 1] > 0.5

# Neighbour ratio of resistances equals emission over growth
A, b, k, g = rate_system(c1, F)
assert np.allclose(R[1:] / R[:-1], g[:-1] / (k[1:] * c1), rtol=1e-10)

# Survival of a new dimer: random walks at a higher C1
c_walk = 1e16
_, _, kw, gw = rate_system(c_walk, F)
p_up = np.zeros(N + 1)
p_up[2:N] = kw[1:] * c_walk / (kw[1:] * c_walk + gw[:-1])
walkers = 200000
state = np.full(walkers, 2)
reached = 0
while state.size:
    state = state + np.where(rng.random(state.size) < p_up[state], 1, -1)
    reached += int(np.sum(state == N))
    state = state[(state > 1) & (state < N)]
R_walk = resistances(c_walk, F)
p_formula = R_walk[0] / R_walk.sum()
p_sigma = np.sqrt(p_formula * (1 - p_formula) / walkers)
assert abs(reached / walkers - p_formula) < 5 * p_sigma

# Order in C1 and sensitivity to each binding free energy
h = 1e-4
order = 1 + np.sum(np.arange(1, N) * share)
order_fd = np.log(direct_flux(c1 * np.exp(h), F)
                  / direct_flux(c1 * np.exp(-h), F)) / (2 * h)
assert abs(order_fd - order) < 1e-4
for j in range(2, N):
    step = np.zeros(N - 1)
    step[j - 2] = h * kT
    slope = np.log(direct_flux(c1, F + step)
                   / direct_flux(c1, F - step)) / (2 * h)
    assert abs(slope - share[j - 1:].sum()) < 1e-4

# Stabilize one size alone: its binding rises, the next binding falls
delta = 0.1
gain = {}
for n in range(2, 9):
    changed = F.copy()
    changed[n - 2] += delta
    changed[n - 1] -= delta
    gain[n] = direct_flux(c1, changed) / direct_flux(c1, F)
    expected = 1 / (1 - share[n - 1] * (1 - np.exp(-delta / kT)))
    assert abs(gain[n] / expected - 1) < 1e-6
assert max(gain, key=gain.get) == m

# One-resistance limit, approached as size m alone is made less stable
def one_size_flux(c, bind, size):
    return (capture(bind)[size - 1] * c**(size + 1) / sites**(size - 1)
            * np.exp(bind[:size - 1].sum() / kT))


J_one = one_size_flux(c1, F, m)
errors = []
for lift in (0.0, 0.2, 0.4):
    changed = F.copy()
    changed[m - 2] -= lift
    changed[m - 1] += lift
    errors.append(one_size_flux(c1, changed, m) / direct_flux(c1, changed) - 1)
assert errors[0] > errors[1] > errors[2] > 0 and errors[2] < 0.01

# Comparison ladder without the weak fifth size
F_even = F.copy()
F_even[3] = 1.6
J_even = direct_flux(c1, F_even)
R_even = resistances(c1, F_even)
assert J_even > J

# Concentration at which control passes from size 5 to the dimer
c_cross = c1 * (R[4] / R[1])**(1 / 3)
assert np.argmax(resistances(0.97 * c_cross, F)) + 1 == 5
assert np.argmax(resistances(1.03 * c_cross, F)) + 1 == 2

# Time lag: linear solve against full time evolution from no clusters
x_steady = np.linalg.solve(A, -b)
deficit = np.linalg.solve(A, -x_steady)
lag = k[-1] * c1 * deficit[-1] / J
size = len(b)
augmented = np.zeros((size + 2, size + 2))
augmented[:size, :size] = A
augmented[:size, -1] = b / c1
augmented[size, size - 1] = k[-1] * c1
t_end = 30 * lag
evolved = expm(augmented * t_end)[:, -1]
assert abs((t_end - evolved[size] * c1 / J) / lag - 1) < 1e-3
assert abs(k[-1] * c1 * evolved[size - 1] * c1 / J - 1) < 1e-5


# Neglected bypass: mobile dimers also join clusters, with D2 = speed * D.
# Dimers are held at constrained equilibrium.
def flux_with_dimers(speed):
    unknown = N - 3
    lap = np.zeros((unknown, unknown))
    rhs = np.zeros(unknown)
    source_links = []
    for n in range(2, N):
        for jump in (1, 2):
            cond = 1 / R[n - 1]
            if jump == 2:
                cond = speed * k[n - 1] * chat[1] * chat[n - 1]
            a, z = n - 3, n + jump - 3
            if a >= 0:
                lap[a, a] += cond
            if z < unknown:
                lap[z, z] += cond
                if a >= 0:
                    lap[a, z] -= cond
                    lap[z, a] -= cond
                else:
                    rhs[z] += cond
            if a < 0:
                source_links.append((cond, z))
    diag = np.diag(lap).copy()
    y = np.linalg.solve(lap / diag[:, None], rhs / diag)
    return sum(cond * (1 - y[z]) for cond, z in source_links)


J_no_dimers = flux_with_dimers(0.0)
assert abs(J_no_dimers * R[1:].sum() - 1) < 1e-6
bypass1 = flux_with_dimers(1.0) / J_no_dimers
bypass10 = flux_with_dimers(10.0) / J_no_dimers
assert bypass10 > bypass1 > 1

# Other neglected effects
surface_time = dose / (D * c1 / depth)
nucleated = J * surface_time
stored = np.sum(np.arange(2, N) * conc[1:-1]) / c1
transient = radius1 * m**(1 / 3) / np.sqrt(np.pi * D * lag)
sink_ratio = 4 * np.pi * radius1 * N**(1 / 3) * nucleated * depth**2
J_weaker = direct_flux(c1, F - 0.1)
J_stronger = direct_flux(c1, F + 0.1)
c_star = sites * np.exp(-formation_free_energy / kT)

print(f"temperature = {temp_c:.0f} C, kT = {kT:.5f} eV")
print(f"silicon site density = {sites:.4e} cm^-3")
print(f"D = {D:.1e} cm^2/s, C1 = {c1:.1e} cm^-3")
print(f"capture radius of size 1 = {radius1 * 1e7:.2f} nm")
print(f"capture coefficient k_1 = {k[0]:.4e} cm^3/s")
print(f"formation free energy = {formation_free_energy:.1f} eV")
print(f"equilibrium C1* = {c_star:.3e} cm^-3, C1/C1* = {c1 / c_star:.3e}")
print(f"threshold binding kT ln(Ns/C1) = {threshold:.4f} eV")
print(f"absorbing size N = {N}")
print("n | F eV | emission 1/s | growth 1/s | R_n/R_(n-1)")
for n in range(2, N):
    print(f"{n} | {F[n-2]:.1f} | {g[n-2]:.4e} | {k[n-1]*c1:.3f}"
          f" | {R[n-1]/R[n-2]:.4e}")
print("n | Chat cm^-3 | steady C cm^-3 | R cm^3 s | share of sum")
for n in range(1, N):
    print(f"{n} | {chat[n-1]:.3e} | {conc[n-1]:.3e} | {R[n-1]:.3e}"
          f" | {share[n-1]:.3e}")
print(f"sum of resistances = {R.sum():.4e} cm^3 s")
print(f"steady flux J = {J:.4e} cm^-3 s^-1 = {J * 1e6:.4e} m^-3 s^-1")
print(f"bottleneck size = {m}, one-resistance flux = {J_one:.4e} cm^-3 s^-1")
print(f"dimer survival probability = {share[0]:.4e}")
print(f"order d ln J / d ln C1 = {order:.3f}")
print("flux factor if one size alone is stabilized by 0.1 eV:")
print("  " + ", ".join(f"n={n}: {gain[n]:.3f}" for n in range(2, 8)))
print(f"ladder with F_5 = {F_even[3]:.1f} eV: J = {J_even:.4e} cm^-3 s^-1,"
      f" ratio {J_even / J:.2f}")
print("  its shares n=2..5: "
      + ", ".join(f"{v:.3f}" for v in (R_even / R_even.sum())[1:5]))
print(f"control passes from 5 to 2 at C1 = {c_cross:.3e} cm^-3")
for c in (1e14, 1e15, 1e16):
    rc = resistances(c, F)
    w = rc / rc.sum()
    print(f"C1={c:.0e} cm^-3: J={1/rc.sum():.3e} cm^-3 s^-1, top size"
          f" {np.argmax(rc)+1}, share {w.max():.3f},"
          f" order {1+np.sum(np.arange(1, N)*w):.2f}")
print(f"random walks at C1=1e16 cm^-3: survival {reached/walkers:.5f},"
      f" formula {p_formula:.5f}")
print(f"time lag = {lag:.4f} s")
print(f"dose = {dose:.0e} cm^-2, depth = {depth * 1e7:.0f} nm,"
      f" surface loss time = {surface_time:.2f} s")
print(f"clusters nucleated in that time = {nucleated:.3e} cm^-3")
print(f"flux factor with mobile dimers: D2=D {bypass1:.3f},"
      f" D2=10D {bypass10:.3f}")
print(f"interstitials stored in sizes 2..9 / free ones = {stored:.3e}")
print(f"transient capture correction at the lag time = {transient:.3e}")
print(f"cluster sink strength times depth^2 = {sink_ratio:.3e}")
print(f"flux factor, all F -0.1 eV: {J_weaker/J:.4f},"
      f" all F +0.1 eV: {J_stronger/J:.2f}")
print("checks complete")
```

It prints:

```
temperature = 700 C, kT = 0.08386 eV
silicon site density = 4.9940e+22 cm^-3
D = 5.0e-08 cm^2/s, C1 = 1.0e+15 cm^-3
capture radius of size 1 = 0.50 nm
capture coefficient k_1 = 3.1416e-14 cm^3/s
formation free energy = 2.9 eV
equilibrium C1* = 4.785e+07 cm^-3, C1/C1* = 2.090e+07
threshold binding kT ln(Ns/C1) = 1.4865 eV
absorbing size N = 10
n | F eV | emission 1/s | growth 1/s | R_n/R_(n-1)
2 | 1.0 | 1.0394e+04 | 39.582 | 2.6259e+02
3 | 1.4 | 1.1106e+02 | 45.310 | 2.4512e+00
4 | 1.5 | 3.8583e+01 | 49.870 | 7.7367e-01
5 | 1.2 | 1.5195e+03 | 53.720 | 2.8284e+01
6 | 1.8 | 1.2785e+00 | 57.087 | 2.2395e-02
7 | 1.9 | 4.1229e-01 | 60.097 | 6.8605e-03
8 | 2.0 | 1.3172e-01 | 62.832 | 2.0963e-03
9 | 2.0 | 1.3771e-01 | 65.348 | 2.1073e-03
n | Chat cm^-3 | steady C cm^-3 | R cm^3 s | share of sum
1 | 1.000e+15 | 1.000e+15 | 3.183e-17 | 6.326e-05
2 | 3.023e+12 | 3.022e+12 | 8.358e-15 | 1.661e-02
3 | 1.077e+12 | 1.059e+12 | 2.049e-14 | 4.072e-02
4 | 1.265e+12 | 1.192e+12 | 1.585e-14 | 3.150e-02
5 | 4.152e+10 | 3.783e+10 | 4.483e-13 | 8.910e-01
6 | 1.745e+12 | 3.505e+10 | 1.004e-14 | 1.995e-02
7 | 2.416e+14 | 3.314e+10 | 6.888e-17 | 1.369e-04
8 | 1.102e+17 | 3.170e+10 | 1.444e-19 | 2.870e-07
9 | 5.029e+19 | 3.041e+10 | 3.043e-22 | 6.048e-10
sum of resistances = 5.0318e-13 cm^3 s
steady flux J = 1.9873e+12 cm^-3 s^-1 = 1.9873e+18 m^-3 s^-1
bottleneck size = 5, one-resistance flux = 2.2304e+12 cm^-3 s^-1
dimer survival probability = 6.3259e-05
order d ln J / d ln C1 = 5.857
flux factor if one size alone is stabilized by 0.1 eV:
  n=2: 1.012, n=3: 1.029, n=4: 1.022, n=5: 2.636, n=6: 1.014, n=7: 1.000
ladder with F_5 = 1.6 eV: J = 2.0568e+13 cm^-3 s^-1, ratio 10.35
  its shares n=2..5: 0.172, 0.421, 0.326, 0.078
control passes from 5 to 2 at C1 = 3.771e+15 cm^-3
C1=1e+14 cm^-3: J=1.793e+06 cm^-3 s^-1, top size 5, share 0.804, order 6.20
C1=1e+15 cm^-3: J=1.987e+12 cm^-3 s^-1, top size 5, share 0.891, order 5.86
C1=1e+16 cm^-3: J=8.823e+16 cm^-3 s^-1, top size 2, share 0.738, order 3.30
random walks at C1=1e16 cm^-3: survival 0.02792, formula 0.02809
time lag = 0.1103 s
dose = 1e+14 cm^-2, depth = 100 nm, surface loss time = 20.00 s
clusters nucleated in that time = 3.975e+13 cm^-3
flux factor with mobile dimers: D2=D 1.085, D2=10D 1.816
interstitials stored in sizes 2..9 / free ones = 1.515e-02
transient capture correction at the lag time = 6.495e-04
cluster sink strength times depth^2 = 5.380e-03
flux factor, all F -0.1 eV: 0.0087, all F +0.1 eV: 57.66
checks complete
```
